\section*{Electron-hole attraction alone does not bind a biexciton in a dot}

\section{The result and a tempting count}

Let $E_X$ be the ground-state energy of one electron and one hole in a quantum dot, and $E_{XX}$ that of two electrons and two holes. The biexciton binding energy is
\begin{equation}
B=2E_X-E_{XX},
\end{equation}
positive when the biexciton lies below two separate excitons. If the orbitals are frozen and the direct Coulomb energies are taken to first order, then
\begin{equation}
B=2J_{eh}-J_{ee}-J_{hh}\le 0 ,
\label{frozen}
\end{equation}
where $J_{ab}>0$ is the magnitude of the direct Coulomb energy between densities $a$ and $b$. Self-consistent relaxation does not change the sign, provided that both complexes are relaxed and each pair of like carriers shares one orbital. Positive binding requires correlation, meaning here anything beyond that doubly occupied mean field.

A simple count seems to suggest the opposite. A biexciton contains four electron-hole attractions and only two repulsions. If all six have similar size $J$, the Coulomb energy is about $-2J$, which looks like strong binding. But two separate excitons already have $-2J$ between them. Binding is what remains after this subtraction, and the remainder has a definite sign.

The setting is one-band effective-mass theory without a magnetic field. The two electrons have opposite spins, as do the two holes. One static Coulomb kernel acts between all pairs, with only its sign depending on the charges. Electron-hole exchange, phonons and band mixing are omitted.

\section{Frozen orbitals: the sign of a square}

Let $\varepsilon_e,\varepsilon_h$ be the one-particle energies and $\rho_e,\rho_h$ the normalized densities of the orbitals. Opposite spins remove exchange between like carriers, so counting pairs gives
\begin{align}
E_X&=\varepsilon_e+\varepsilon_h-J_{eh},\\
E_{XX}&=2\varepsilon_e+2\varepsilon_h+J_{ee}+J_{hh}-4J_{eh}.
\end{align}
In $2E_X-E_{XX}$ the one-particle energies cancel, and $-2J_{eh}+4J_{eh}=2J_{eh}$, which gives the equality in (\ref{frozen}).

Write $(f|g)$ for the Coulomb energy of two number densities with the like-charge sign. Then $J_{ab}=(\rho_a|\rho_b)$ and
\begin{equation}
D\equiv(\rho_e-\rho_h|\rho_e-\rho_h)=J_{ee}+J_{hh}-2J_{eh}=-B .
\end{equation}
Thus $D$ is the Coulomb self-interaction of the charge left over when electron and hole densities are superposed. To find its sign, let $\phi$ be the potential of the charge density $e(\rho_e-\rho_h)$, so that $-\nabla\cdot(\epsilon\nabla\phi)=e(\rho_e-\rho_h)$. Integration by parts, with no surface term because the total charge is zero, gives
\begin{equation}
D=\int e(\rho_e-\rho_h)\,\phi\,d^3r=\int\epsilon\,|\nabla\phi|^2\,d^3r\ge0 .
\end{equation}
Equality requires zero field everywhere, hence $\rho_e=\rho_h$. The permittivity $\epsilon$ may depend on position. The energy of each carrier in its own image field is then a one-particle term and cancels in $B$ with the others.

The argument needs the same kernel for like and unlike pairs. A model that screens attraction and repulsion differently has no such square, and its sign must be examined separately.

\section{A flat dot in numbers}

Take in-plane parabolic confinement, with ground density proportional to $\exp[-(x^2+y^2)/l^2]$ and $l=\sqrt{\hbar/m\omega}$, and a fixed vertical density proportional to $\exp(-z^2/s^2)$ for both carriers. Each Gaussian has variance $l^2/2$ per in-plane axis and $s^2/2$ vertically. The separation of two particles therefore has variances
\begin{equation}
a^2=\tfrac12(l_a^2+l_b^2)\ \text{in plane},\qquad s^2\ \text{vertically}.
\end{equation}
Use $1/r=(2/\sqrt\pi)\int_0^\infty e^{-u^2r^2}du$ and the Gaussian average $\langle e^{-u^2x^2}\rangle=(1+2u^2a^2)^{-1/2}$ for each axis. With $K=e^2/4\pi\epsilon$,
\begin{equation}
J_{ab}=\frac{2K}{\sqrt\pi}\int_0^\infty\frac{du}{(1+2a^2u^2)\sqrt{1+2s^2u^2}} .
\end{equation}
Put $\sqrt2\,su=\tan\theta$, then $t=\sin\theta$. For $a>s$ this gives
\begin{align}
J_{ab}&=\frac{2K}{\sqrt{2\pi}\,s}\int_0^1\frac{dt}{1+(a^2/s^2-1)t^2}\nonumber\\
&=K\sqrt{\frac2\pi}\,\frac{\arccos(s/a)}{\sqrt{a^2-s^2}} ,
\label{J}
\end{align}
since the integral is $\arctan(\kappa)/\kappa$ with $\kappa=\sqrt{a^2-s^2}/s$, and $\arctan\kappa=\arccos(s/a)$.

In the thin-layer limit $s\to0$, $J_{ab}=K\sqrt{\pi/2}/a$. Let $l_e^2=a_{eh}^2(1+\eta)$ and $l_h^2=a_{eh}^2(1-\eta)$. Expanding the inverse square roots,
\begin{align}
B&=K\sqrt{\frac{\pi}{2}}\,\frac{2-(1+\eta)^{-1/2}-(1-\eta)^{-1/2}}{a_{eh}}\nonumber\\
&\simeq-\frac34\,\eta^2K\sqrt{\frac{\pi}{2}}\,\frac1{a_{eh}} .
\end{align}
The frozen deficit is quadratic in the size mismatch, so it can be small although each $J$ is large.

For the example, the in-plane masses are $0.067$ and $0.20$ free-electron masses for electron and hole, the level spacings are 40 and 20 meV, $s=1.5$ nm and the relative permittivity is 12.9. These give $l_e=5.33$ nm, $l_h=4.36$ nm and $K=111.63$ meV\,nm. Equation (\ref{J}) then yields $J_{ee}=22.378$, $J_{hh}=26.509$ and $J_{eh}=24.166$ meV. Third decimals are kept because small differences are needed:
\begin{equation}
B=2(24.166)-22.378-26.509=-0.555\ \text{meV}.
\end{equation}
The total Coulomb energy of the biexciton is $-47.777$ meV, which is the tempting number. Two separate excitons have $-48.332$ meV, which is lower.

\section{Relaxation does not reverse the sign}

Now let the orbitals adjust. For any electron orbital and hole orbital, denoted together by $\varphi$, the pair count above still holds, with $\varepsilon_e,\varepsilon_h$ replaced by expectation values of the one-particle Hamiltonians. Hence
\begin{equation}
E_{XX}[\varphi]=2E_X[\varphi]+D[\varphi].
\label{identity}
\end{equation}
Let $\varphi_X$ minimize $E_X$ and $\varphi_{XX}$ minimize $E_{XX}$. Because $D\ge0$ and $E_X[\varphi_{XX}]\ge E_X[\varphi_X]$,
\begin{equation}
E_{XX}[\varphi_{XX}]\ge2E_X[\varphi_X].
\end{equation}
Using $\varphi_X$ as a trial for the biexciton gives the opposite bound, and together
\begin{equation}
-D[\varphi_X]\le B_{\rm SCF}\le0 .
\end{equation}

In the example, with six oscillator shells per carrier, relaxation lowers $E_X$ from 35.834 to 34.849 meV, a gain of 0.985 meV. It lowers $E_{XX}$ from 72.223 to 70.282 meV, a gain of 1.941 meV, slightly less than twice the exciton's. The binding therefore becomes $-0.58$ meV, a little more negative than with frozen orbitals, and lies above its lower bound of $-0.72$ meV. A fuller orbital basis lowers the relaxed $E_X$ and $E_{XX}$ by about 0.025 and 0.065 meV and moves the binding to about $-0.57$ meV.

Relaxation appears to bind if it is granted to one side alone. The frozen exciton and the relaxed biexciton give
\begin{equation}
2(35.834)-70.282=+1.386\ \text{meV}.
\end{equation}
This positive number is the biexciton's relaxation energy minus the frozen deficit. It is not a binding energy, because the reference excitons were denied the same freedom.

The proof uses double occupation. If the two electrons, or the two holes, may have different orbitals, assign one electron and one hole to each of two excitons and let $\delta_i=\rho_{e,i}-\rho_{h,i}$. The four interactions between the excitons combine into
\begin{equation}
E=E_X[1]+E_X[2]+(\delta_1|\delta_2).
\end{equation}
The last term is no longer a square and can be negative. For two head-to-tail dipoles of arm $p$ at distance $R\gg p$,
\begin{equation}
(\delta_1|\delta_2)\simeq K\left[\frac2R-\frac1{R+p}-\frac1{R-p}\right]\simeq-\frac{2Kp^2}{R^3}.
\end{equation}
With $p=2$ nm and $R=20$ nm this is $-0.112$ meV; the unexpanded bracket gives $-0.113$ meV, and Gaussian charge clouds of length 3 nm leave that value unchanged, because they barely overlap. Such a state binds if the attraction exceeds the cost of polarizing and separating the excitons. It places like carriers in different regions, which is why it is counted here as correlation.

\section{What correlation adds}

Let $\Psi(e,h)$ be the fully correlated exciton ground state, with electron and hole densities $n_e$ and $n_h$. Take $\Psi(e_1,h_1)\Psi(e_2,h_2)$ as a trial state for the biexciton. Each factor contributes $E_X$. The four remaining interactions involve particles in different factors, which are independent, so they depend on the densities alone:
\begin{equation}
E_{XX}\le2E_X+(n_e-n_h|n_e-n_h),
\end{equation}
and therefore
\begin{equation}
B\ge-(n_e-n_h|n_e-n_h).
\label{bound}
\end{equation}
The trial is not symmetric under exchange of the electrons, but this does no harm. Without a magnetic field, the lowest state of four distinguishable particles in this model has no nodes. It is therefore symmetric in each like pair, which is the spatial symmetry required by two spin singlets.

If electron and hole have identical Hamiltonians, $n_e=n_h$ and (\ref{bound}) gives $B\ge0$. Equality would require the trial to be the ground state itself. Exchange symmetry would then force $\Psi$ to be a product of an electron and a hole function, which the interaction $-K/|\mathbf r_e-\mathbf r_h|$ does not allow. Hence $B>0$ in a symmetric dot. Giving the hole the electron's parameters in the example yields zero frozen and mean-field binding within numerical precision, and a correlated binding of about 2.4 meV in a basis of five oscillator shells per carrier, which rises to about 3 meV as the basis is completed.

Second-order perturbation theory shows where the gain comes from. Let $\Delta_i$ be the excitation energy of orbital $i$, and write $(i0|j0)$ for the Coulomb integral of two transition densities. Simultaneous excitation of particles $a$ and $b$ lowers the energy by
\begin{equation}
S_{ab}=\sum_{i,j\ne0}\frac{|(i0|j0)|^2}{\Delta_i^a+\Delta_j^b}.
\end{equation}
Excitation of a single electron is driven by the mean field of the others. That field comes from $-\rho_h$ in the exciton and from $\rho_e-2\rho_h$ in the biexciton. Call the corresponding lowerings
\begin{equation}
T_e=\sum_{i\ne0}\frac{|(i0|\rho_h)|^2}{\Delta_i^e},\qquad
T_e'=\sum_{i\ne0}\frac{|(i0|\rho_e-2\rho_h)|^2}{\Delta_i^e},
\end{equation}
and define $T_h,T_h'$ by exchanging $e$ and $h$. The second-order energies are
\begin{align}
E_X^{(2)}&=-(T_e+T_h+S_{eh}),\\
E_{XX}^{(2)}&=-(2T_e'+2T_h'+S_{ee}+S_{hh}+4S_{eh}),
\end{align}
so that
\begin{equation}
B^{(2)}=2S_{eh}+S_{ee}+S_{hh}+2(T_e'-T_e)+2(T_h'-T_h).
\label{second}
\end{equation}
The biexciton has six correlating pairs and two excitons have two; the four extra pairs all favour binding, including the repulsive ones. When $\rho_e=\rho_h$, the two mean fields coincide and the $T$ terms cancel.

As a test of (\ref{second}), the interaction was multiplied by $\pm0.03$ in a three-shell basis and the Hamiltonian diagonalized. The quadratic coefficient of $B$ was 4.390 meV, against 4.388 meV from the formula. At full strength in six shells the pair terms give 6.2 meV and the single excitations 0.005 meV. Adding the frozen $-0.555$ meV predicts about 5.7 meV, whereas diagonalization gives 2.96 meV. Second order identifies the mechanism but overestimates the six-shell result by nearly a factor of two, as may happen when $J_{eh}$ exceeds the hole level spacing. In a complete in-plane basis the second-order prediction rises to about 6.5 meV, still far too large.

The balance can also be read from the diagonalized energies in six shells, although a complete in-plane basis would lower the correlated exciton by a further 0.33 meV. Correlation lowers the exciton from 34.849 to 33.518 meV, by 1.331 meV. The correlated biexciton energy is $2(33.518)-2.961=64.075$ meV, which is 6.207 meV below its mean-field value. The change in binding is
\begin{equation}
6.207-2(1.331)=3.545\ \text{meV},
\end{equation}
enough to turn $-0.58$ into $+2.96$ meV.

This value is not converged. From three to six shells $B$ runs through 1.7, 2.4, 2.7 and 3.0 meV. The last two steps are both about 0.3 meV, so the series is far from its end. The limit of a complete in-plane basis is about 3.8 meV, some 0.8 meV above the six-shell value. As a difference of two variational energies $B$ is not itself a variational bound. The calculation supports a positive binding of a few meV, not a precise value.

\section{When correlation is not enough}

Displace the electron and hole densities vertically, holding their shapes and all other parameters fixed. The residual charge becomes a dipole and $D$ grows. In five shells the binding energies, in meV, are:
\begin{center}
\begin{tabular}{cccc}
offset (nm) & frozen & mean field & correlated\\
0 & $-0.55$ & $-0.58$ & $2.69$\\
1 & $-2.11$ & $-2.35$ & $0.87$\\
2 & $-5.99$ & $-6.52$ & $-3.40$\\
3 & $-10.62$ & $-11.15$ & $-8.09$
\end{tabular}
\end{center}
The correlated value exceeds the mean-field value by 3.3 meV at zero offset and by 3.1 meV at 3 nm. These gains are limited by the basis: near the limit of a complete in-plane basis they are about 4.3 and 3.5 meV, and the correlated column becomes about $3.8$, $1.8$, $-2.7$ and $-7.6$ meV. Correlation thus contributes somewhat less as the offset grows, while the residual-charge energy rises by about 10 meV. Both in five shells and near the basis limit, the biexciton becomes unbound between 1 and 2 nm. Correlation is necessary for positive binding, but not sufficient.

\section{Relation to real dots}

The parameters are rough values in the regime of self-assembled InGaAs dots in GaAs, where biexciton shifts of a few meV, of either sign, are the familiar scale. The vertical confinement is not realistic: a parabolic well with $s=1.5$ nm has an electron spacing of 505 meV, probably more than a real barrier can hold. Vertical alignment of electron and hole is also an idealization, since composition gradients and electric fields can separate them; in the model, 1 nm of offset removes about 2 meV of binding.

Some of the other omissions can be sized roughly. A rough gap of 1300 meV suggests an electron mass larger by the factor $1+(505/2+40)/1300\simeq1.23$. With level spacings held fixed, this moves the five-shell binding from 2.7 to 3.1 meV, and the value near the in-plane basis limit from about 3.8 to 4.3 meV. Electron-hole exchange, estimated as $Kd^2/a_{eh}^3$ with $d^2=\hbar^2E_P/(4m_0E_g^2)$, $E_g$ the gap and a rough Kane energy $E_P=25$ eV, is about 0.3 meV for uncorrelated orbitals; correlation raises it to roughly 0.5 meV. For heavy holes, two of the biexciton's four electron-hole pairs are bright on average. With frozen orbitals exchange therefore cancels from $B$ when the bright exciton is the reference, and lowers $B$ by twice the exchange energy when the dark exciton is. Pair excitation into the first vertical level, with in-plane orbitals unexcited, adds about 0.04 meV, but this is only part of the vertical effect: letting both carriers move freely in the parabolic vertical wells, with a rough vertical hole mass of 0.35, raises the binding by roughly 0.3 meV. The highest basis levels lie 200 meV (electron) and 100 meV (hole) above the ground levels, where a finite barrier would alter them; that effect has not been sized.

Thermal energy is 0.86 meV at 10 K, below the calculated binding. At 300 K it is 25.9 meV, above the hole level spacing, so ground-state energies alone no longer describe the populated states. The numerical output of the oscillator-basis calculations follows; the basis-limit values, the correlated exchange estimate and the effect of free vertical motion are not part of it.

\section*{Computed results}
\begin{verbatim}
relative permittivity 12.9; Coulomb constant K = 111.63 meV nm
in-plane masses: electron 0.067, hole 0.2 (free-electron masses)
level spacings: electron 40.0 meV, hole 20.0 meV
in-plane lengths: l_e = 5.332 nm, l_h = 4.365 nm
vertical length LZ = 1.5 nm
J_ee = 22.378 meV, J_hh = 26.509 meV, J_eh = 24.166 meV
frozen E_X = 35.834 meV, frozen E_XX = 72.223 meV
frozen XX total Coulomb energy = -47.777 meV
frozen binding B = -0.555 meV
SCF (6 shells): E_X = 34.849 meV, E_XX = 70.282 meV
SCF binding = -0.5830 meV; its lower bound = -0.7167 meV
inconsistent: frozen X with relaxed XX gives 1.386 meV
correlated, 3 shells: E_X = 34.140 meV, B = 1.655 meV
correlated, 4 shells: E_X = 33.833 meV, B = 2.375 meV
correlated, 5 shells: E_X = 33.631 meV, B = 2.686 meV
correlated, 6 shells: E_X = 33.518 meV, B = 2.961 meV
correlated lower bound on B (6 shells) = -0.6535 meV
correlated minus SCF binding (6 shells) = 3.544 meV
second order, 6 shells: singles 0.005 meV, pairs 6.214 meV
weak-coupling B2 (3 shells): diagonalization 4.3897 meV
weak-coupling B2 (3 shells): formula 4.3882 meV
symmetric dot (hole = electron parameters), 5 shells:
  |frozen B| below 1e-8 meV, |SCF B| below 1e-6 meV: True
  inconsistent B = 1.259 meV, correlated B = 2.375 meV
  exciton: radial equation 55.832 meV
  exciton: 5 shells 56.107 meV, 8 shells 55.954 meV
vertical offset scan, 5 shells (binding in meV):
  0.0 nm: frozen -0.555, SCF -0.583, correlated 2.686, lower bound -0.652
  1.0 nm: frozen -2.114, SCF -2.351, correlated 0.869, lower bound -2.415
  2.0 nm: frozen -5.990, SCF -6.521, correlated -3.398, lower bound -6.673
  3.0 nm: frozen -10.618, SCF -11.146, correlated -8.092, lower bound -11.535
head-to-tail excitons: distance 20.0 nm, dipole arm 2.0 nm, ball 3.0 nm
  cross energy -0.1128 meV, dipole law -0.1116 meV
rough inputs: gap 1300 meV, Kane energy 25000 meV, vertical hole mass 0.35
vertical spacings: electron 505 meV, hole 97 meV
neglected vertical pair excitation: about 0.039 meV in B
neglected electron-hole exchange: about 0.27 meV
nonparabolic mass factor 1.23: B (5 shells) 2.686 -> 3.114 meV
thermal energy: 0.86 meV at 10 K, 25.9 meV at 300 K
top basis level above ground: electron 200 meV, hole 100 meV
\end{verbatim}
